**Switching-field width for a power-law barrier under a linear field sweep**

For a barrier \(E_0(1-H/H_c)^a\), attempt rate \(f_0\) and sweep rate \(R\), the width is \(\sigma_H\simeq(\pi/\sqrt6)(H_c/a)(kT/E_0)^{1/a}L^{-s}\). Here \(s=1-1/a\), \(L+s\ln L=\ln X\) and \(X=(f_0H_c/aR)(kT/E_0)^{1/a}\). For five values of \(a\) from 1 to 3, the program asserts that quadrature of the survival law agrees, within stated tolerances, with the formulas for the mean, the corrected width, the Gumbel shape and the local temperature exponent. It also asserts the \(T^{1/a}\) scaling at fixed \(X\), the magnetic barrier exponents, a simulation of random jumps and a field-dependent attempt rate tested against a first-passage integral. For the memory-cell example at 300 K, quadrature gives a width of 7.99 mT and the random jumps give 7.97 mT. These values assume that the moment reverses uniformly, which is only an approximation for a disc of this size and exchange stiffness. Under that assumption, the local exponent is 0.488 with constant material parameters, a constant attempt rate and the field along the axis, close to the ideal 0.5. It becomes 0.344 in a rough model of thermal softening and 0.549 for a field tilted by 3°.

## Check in Python

```python
"""Switching-field width of a thermally activated magnet in a linear field sweep.

Result under test: for barrier E0*(1-H/Hc)**a, escape rate f0*exp(-barrier/kT)
and sweep rate R, the standard deviation of the switching field is
    sigma = (pi/sqrt(6)) * (Hc/a) * (kT/E0)**(1/a) * L**(-s) * (1 + O(1/L)),
with s = 1-1/a, b = E0/kT, L + s*ln(L) = ln(X), X = n*b**(-1/a)/a, n = f0*Hc/R.
At fixed X the width scales exactly as T**(1/a); at fixed R the rest is logarithmic.
Reduced field h = H/Hc. Device fields are mu0*H in tesla, printed in mT.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from scipy.special import zeta

GRID = np.linspace(0.0, 1.0, 40001)
GUMBEL_STD = np.pi / np.sqrt(6)
CORRECTION = 1 + np.euler_gamma + 6 * zeta(3) / np.pi**2


def survival(h, rate_per_field):
    return np.exp(-cumulative_trapezoid(rate_per_field, h, initial=0.0))


def sweep_statistics(h, rate_per_field):
    """Mean and standard deviation of the switching field from the survival law."""
    alive = survival(h, rate_per_field)
    mean = trapezoid(alive, h)
    return mean, np.sqrt(2 * trapezoid(h * alive, h) - mean**2)


def power_law_statistics(a, b, n):
    return sweep_statistics(GRID, n * np.exp(-b * (1 - GRID)**a))


def escape_log(a, b, n):
    s = 1 - 1 / a
    log_x = np.log(n / a) - np.log(b) / a
    return brentq(lambda x: x + s * np.log(x) - log_x, 1e-9, log_x + 50)


def width_formula(a, b, n):
    return GUMBEL_STD / a * b**(-1 / a) * escape_log(a, b, n)**(1 / a - 1)


def mean_formula(a, b, n):
    L = escape_log(a, b, n)
    return 1 - (L / b)**(1 / a) * (1 + np.euler_gamma / (a * L))


def exponent_formula(a, b, n):
    L = escape_log(a, b, n)
    return L / (a * (L + 1 - 1 / a))


def local_exponent(width_of_T, T):
    q = 1.02
    return np.log(width_of_T(T * q) / width_of_T(T / q)) / (2 * np.log(q))


# General power-law barriers: formulas against quadrature of the survival law
worst_corrected = 0.0
exponent_rows = []
for a in (1.0, 1.25, 1.5, 2.0, 3.0):
    s, b, n = 1 - 1 / a, 50.0, 4e9
    L = escape_log(a, b, n)
    mean, std = power_law_statistics(a, b, n)
    corrected = width_formula(a, b, n) * (1 - s * CORRECTION / L)
    worst_corrected = max(worst_corrected, abs(corrected / std - 1))
    # neglected terms are of relative order 1/L**2 with coefficients of a few
    assert abs(corrected / std - 1) < 0.03
    assert abs(mean - mean_formula(a, b, n)) < 0.004
    # the coefficient of 1/L, isolated at a very large L
    L_big = escape_log(a, 400.0, 1e40)
    std_big = power_law_statistics(a, 400.0, 1e40)[1]
    coefficient = (1 - std_big / width_formula(a, 400.0, 1e40)) * L_big
    assert abs(coefficient - s * CORRECTION) < 0.10 * s * CORRECTION + 0.01
    # Gumbel shape of the switching law
    gumbel = np.exp(-np.exp(-(b * (1 - GRID)**a - L)))
    alive = survival(GRID, n * np.exp(-b * (1 - GRID)**a))
    assert np.max(np.abs(gumbel - alive)) < 0.03
    # exact scaling when the sweep rate follows T**(1/a)
    cold = power_law_statistics(a, 2 * b, n * 2**(1 / a))[1]
    assert abs(std / cold / 2**(1 / a) - 1) < 1e-4
    # local exponent at fixed sweep rate (temperature in units of E0/k)
    p = local_exponent(lambda t: power_law_statistics(a, 1 / t, n)[1], 1 / b)
    p_formula = exponent_formula(a, b, n)
    assert abs(p - p_formula) < 0.25 * abs(p - 1 / a) + 2e-4
    exponent_rows.append((a, 1 / a, p_formula, p))


def magnetic_barriers(h, tilt):
    """Forward and return barriers / E0 of sin(phi)^2 - 2 h cos(phi - tilt)."""
    turn = np.exp(1j * tilt)
    z = np.roots([1, 2 * h / turn, 0, -2 * h * turn, -1])
    phi = np.angle(z[np.abs(np.abs(z) - 1) < 1e-6])
    if len(phi) < 4:
        return 0.0, 0.0
    e = np.sort(np.sin(phi)**2 - 2 * h * np.cos(phi - tilt))
    return e[2] - e[1], e[2] - e[0]


def tilted_limit(tilt):
    c, s = np.cos(tilt), np.sin(tilt)
    return (c**(2 / 3) + s**(2 / 3))**-1.5


for h in (0.1, 0.4, 0.7):
    forward, back = magnetic_barriers(h, 0.0)
    assert abs(forward - (1 - h)**2) < 1e-8 and abs(back - (1 + h)**2) < 1e-8
tilt_test = np.radians(20)
near = [magnetic_barriers(tilted_limit(tilt_test) * (1 - d), tilt_test)[0]
        for d in (5e-4, 1e-3)]
tilted_exponent = np.log(near[1] / near[0]) / np.log(2)
assert abs(tilted_exponent - 1.5) < 0.01

# Device: free layer of a perpendicular tunnel junction, rough typical values
diameter, thickness = 30e-9, 1.5e-9     # m
magnetization = 1.0e6                   # A/m
B_c = 0.400                             # T, effective anisotropy field
f0, sweep_rate = 1e9, 0.100             # 1/s, T/s
damping, stiffness = 0.01, 1e-11        # dimensionless, J/m
T_room = 300.0
volume = np.pi / 4 * diameter**2 * thickness
E0 = 0.5 * magnetization * volume * B_c
n_dev = f0 * B_c / sweep_rate
gyro = const.physical_constants["electron gyromag. ratio"][0]
aligned = (1 - GRID)**2


def device(T, field=B_c, energy=E0, barrier=aligned, attempt=f0, sweep=sweep_rate):
    b = energy / (const.k * T)
    mean, std = sweep_statistics(GRID, attempt * field / sweep * np.exp(-b * barrier))
    return field * mean, field * std


b_room = E0 / (const.k * T_room)
L_room = escape_log(2, b_room, n_dev)
mean_room, std_room = device(T_room)
h_room = mean_room / B_c

# Random jumps of many copies, one small field step at a time
rng = np.random.default_rng(7)
copies, step = 1000000, 1e-4
fields = np.arange(0.02, 0.36, step) + step / 2
left, jumps = copies, []
for field in fields:
    rate = f0 * np.exp(-b_room * (1 - field / B_c)**2)
    jumped = rng.binomial(left, min(1.0, rate * step / sweep_rate))
    jumps.append(jumped)
    left -= jumped
assert left == 0
mean_mc = np.average(fields, weights=jumps)
std_mc = np.sqrt(np.average((fields - mean_mc)**2, weights=jumps))
# statistical error near 0.1 %; the finite step lowers the width by about 0.2 %
assert abs(std_mc / std_room - 1) < 0.01
assert abs(mean_mc - mean_room) < 2e-4


# Field-dependent prefactor of the axial magnet in the high-barrier limit
def axial_attempt(T):
    b = E0 / (const.k * T)
    scale = damping * gyro * B_c / (1 + damping**2)
    return scale * np.sqrt(b / np.pi) * (1 - GRID) * (1 - GRID**2)


# Test against the mean first-passage time of the diffusing moment direction
z = np.linspace(-1.0, 0.3, 40001)
energy_z = -b_room * (z**2 + 2 * h_room * z)
energy_z -= energy_z[0]
inner = cumulative_trapezoid(np.exp(-energy_z), z, initial=0.0)
integrand = np.full_like(z, 0.5)
integrand[1:] = np.exp(energy_z[1:]) * inner[1:] / (1 - z[1:]**2)
diffusion = damping * gyro * const.k * T_room / (
    magnetization * volume * (1 + damping**2))
rate_passage = diffusion / trapezoid(integrand, z)
attempt_room = np.interp(h_room, GRID, axial_attempt(T_room))
rate_axial = attempt_room * np.exp(-b_room * (1 - h_room)**2)
assert abs(rate_axial / rate_passage - 1) < 0.10  # error of order kT/barrier

# Effects outside the model
tilt = np.radians(3)
coarse = np.linspace(0, 1, 801)
tilted = np.interp(GRID, coarse, [magnetic_barriers(h, tilt)[0] for h in coarse])


def softened(T):
    """Magnetization m falls by a 3/2-power law; anisotropy energy as m**3."""
    m = (1 - (T / 1000)**1.5) / (1 - (T_room / 1000)**1.5)
    return device(T, field=B_c * m**2, energy=E0 * m**3)


variants = {
    "basic model": device,
    "axial prefactor": lambda T: device(T, attempt=axial_attempt(T)),
    "3 deg tilt": lambda T: device(T, barrier=tilted),
    "softening": softened,
}
spread_shift = device(T_room, field=1.05 * B_c, energy=1.05 * E0)[0] - mean_room
b_hot = E0 / (const.k * 400)
early = n_dev * trapezoid(np.exp(-b_hot * (1 + GRID)**2), GRID)
wall = 4 * np.sqrt(stiffness * E0 / volume) * diameter * thickness
quantum_T = const.hbar * gyro * B_c / const.k

print("General barriers, b = 50, n = 4e9: exponent of T in the width")
for a, ideal, p_formula, p in exponent_rows:
    print(f" a={a:.2f}: 1/a={ideal:.4f} formula={p_formula:.4f} quadrature={p:.4f}")
print(f"Coefficient 1+gamma_E+6*zeta(3)/pi^2 = {CORRECTION:.4f}")
print(f"Largest error of corrected width, these a: {100*worst_corrected:.2f} %")
print(f"Barrier exponent near switching, 20 deg tilt: {tilted_exponent:.4f}")
print("Device inputs")
print(f" diameter {diameter*1e9:.0f} nm, thickness {thickness*1e9:.1f} nm")
print(f" magnetization {magnetization/1e3:.0f} kA/m, mu0*Hc {B_c*1e3:.0f} mT")
print(f" attempt rate {f0:.1e} 1/s, sweep {sweep_rate*1e3:.0f} mT/s")
print(f" damping {damping:.2f}, exchange stiffness {stiffness*1e12:.0f} pJ/m")
print(f"Volume {volume*1e27:.1f} nm^3, E0 = {E0/const.e:.4f} eV")
print(f"At 300 K: kT = {const.k*T_room/const.e:.5f} eV, b = {b_room:.3f}")
print(f" n = {n_dev:.3e}, X = {n_dev/2/np.sqrt(b_room):.4e}")
print(f" ln X = {np.log(n_dev/2/np.sqrt(b_room)):.4f}, L = {L_room:.4f}")
print(f" mean field: formula {1e3*B_c*mean_formula(2,b_room,n_dev):.2f} mT")
lead = B_c * width_formula(2, b_room, n_dev)
print(f" width: leading formula {1e3*lead:.3f} mT")
print(f" width: with 1/L term {1e3*lead*(1-0.5*CORRECTION/L_room):.3f} mT")
print(f" quadrature: mean {1e3*mean_room:.2f} mT, width {1e3*std_room:.3f} mT")
print(f" random jumps: mean {1e3*mean_mc:.2f} mT, width {1e3*std_mc:.3f} mT")
print("T (K), b, L, mean (mT), width (mT), width/sqrt(T) (mT/K^0.5)")
widths = {}
for T in (250, 300, 350, 400):
    b = E0 / (const.k * T)
    mean, std = device(T)
    widths[T] = std
    print(f" {T}, {b:.2f}, {escape_log(2,b,n_dev):.3f}, {1e3*mean:.2f}, "
          f"{1e3*std:.3f}, {1e3*std/np.sqrt(T):.4f}")
overall = np.log(widths[400] / widths[250]) / np.log(400 / 250)
print(f"Exponent from 250 K to 400 K: {overall:.4f}")
print(f"Local exponent formula at 300 K: {exponent_formula(2,b_room,n_dev):.4f}")
print(f"Width at 1000 mT/s, 300 K: {1e3*device(T_room, sweep=1.0)[1]:.3f} mT")
print("Effects at 300 K: mean (mT), width (mT), local exponent")
for name, model in variants.items():
    mean, std = model(T_room)
    p = local_exponent(lambda T: model(T)[1], T_room)
    print(f" {name}: {1e3*mean:.2f}, {1e3*std:.3f}, {p:.4f}")
print(f"Axial attempt rate at the mean field: {attempt_room:.3e} 1/s")
print(f"Axial rate / first-passage rate: {rate_axial/rate_passage:.4f}")
print(f"Mean-field shift for +5 % anisotropy: {1e3*spread_shift:.2f} mT")
print(f"Return barrier at mean field, 300 K: {b_room*(1+h_room)**2:.1f} kT")
print(f"Jump probability before zero field, 400 K: {early:.1e}")
print(f"Domain-wall energy across the disc (thin-wall estimate): {wall/const.e:.3f} eV")
print(f"Precession quantum as a temperature: {quantum_T:.3f} K")
print("ALL CHECKS PASSED")
```

Printed output:

```
General barriers, b = 50, n = 4e9: exponent of T in the width
 a=1.00: 1/a=1.0000 formula=1.0000 quadrature=1.0000
 a=1.25: 1/a=0.8000 formula=0.7913 quadrature=0.7922
 a=1.50: 1/a=0.6667 formula=0.6546 quadrature=0.6558
 a=2.00: 1/a=0.5000 formula=0.4865 quadrature=0.4878
 a=3.00: 1/a=0.3333 formula=0.3213 quadrature=0.3224
Coefficient 1+gamma_E+6*zeta(3)/pi^2 = 2.3080
Largest error of corrected width, these a: 1.64 %
Barrier exponent near switching, 20 deg tilt: 1.5000
Device inputs
 diameter 30 nm, thickness 1.5 nm
 magnetization 1000 kA/m, mu0*Hc 400 mT
 attempt rate 1.0e+09 1/s, sweep 100 mT/s
 damping 0.01, exchange stiffness 10 pJ/m
Volume 1060.3 nm^3, E0 = 1.3236 eV
At 300 K: kT = 0.02585 eV, b = 51.198
 n = 4.000e+09, X = 2.7952e+08
 ln X = 19.4486, L = 18.0033
 mean field: formula 159.00 mT
 width: leading formula 8.449 mT
 width: with 1/L term 7.907 mT
 quadrature: mean 159.42 mT, width 7.991 mT
 random jumps: mean 159.39 mT, width 7.965 mT
T (K), b, L, mean (mT), width (mT), width/sqrt(T) (mT/K^0.5)
 250, 61.44, 17.915, 180.91, 7.311, 0.4624
 300, 51.20, 18.003, 159.42, 7.991, 0.4614
 350, 43.88, 18.078, 139.61, 8.615, 0.4605
 400, 38.40, 18.143, 121.15, 9.195, 0.4598
Exponent from 250 K to 400 K: 0.4878
Local exponent formula at 300 K: 0.4865
Width at 1000 mT/s, 300 K: 8.481 mT
Effects at 300 K: mean (mT), width (mT), local exponent
 basic model: 159.42, 7.991, 0.4878
 axial prefactor: 156.79, 8.209, 0.4708
 3 deg tilt: 148.70, 7.249, 0.5493
 softening: 159.42, 7.991, 0.3439
Axial attempt rate at the mean field: 1.438e+09 1/s
Axial rate / first-passage rate: 1.0524
Mean-field shift for +5 % anisotropy: 13.90 mT
Return barrier at mean field, 300 K: 100.1 kT
Jump probability before zero field, 400 K: 1.1e-09
Domain-wall energy across the disc (thin-wall estimate): 1.589 eV
Precession quantum as a temperature: 0.538 K
ALL CHECKS PASSED
```
